# Extinction ratio of a Mach-Zehnder modulator with unequal arms: verification in Python

```python
# Result under test: a Mach-Zehnder modulator whose two arms deliver fields of
# amplitude ratio r to one output has the best extinction ratio
#     ER = ((1 + r) / (1 - r))**2,   ER_dB = 10*log10(ER),
# if r is the same in both states and the relative phase reaches 0 and pi.
# The device is built from coupled-mode coupler matrices and scanned in phase.
# A silicon depletion phase shifter (rough typical values) sizes what the
# fixed-ratio model neglects. Lengths are in cm unless a name says otherwise.
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy import constants as const


def db(power_ratio):
    return 10 * np.log10(power_ratio)


def coupler(cross_power):
    """Lossless coupler from the coupled-mode equations."""
    angle = np.arcsin(np.sqrt(cross_power))
    return expm(-1j * angle * np.array([[0, 1], [1, 0]]))


def device(arm1, arm2, cross_power=0.5):
    """Powers at both outputs for unit input; arms are complex factors."""
    arm1, arm2 = np.broadcast_arrays(arm1, arm2)
    split = coupler(0.5) @ np.array([1, 0])
    fields = np.array([arm1 * split[0], arm2 * split[1]])
    return np.abs(coupler(cross_power) @ fields) ** 2


phases = np.linspace(0, 2 * np.pi, 3601)


def scanned_er_db(ratio, port=1, cross_power=0.5, common=1.0):
    power = device(common, common * ratio * np.exp(1j * phases),
                   cross_power)[port]
    return db(power.max() / power.min())


def er_db(ratio):
    return 20 * np.log10((1 + ratio) / abs(1 - ratio))


def er_missed_null_db(ratio, delta):
    return db((1 + ratio)**2
              / ((1 - ratio)**2 + 4 * ratio * np.sin(delta / 2)**2))


r = 0.9

# Interference law from a time average of real fields
time_phase = np.arange(1000) * 2 * np.pi / 1000
for phi in (0.0, 0.7, 2.0, np.pi):
    average = 2 * np.mean((np.cos(time_phase)
                           + r * np.cos(time_phase + phi))**2)
    assert abs(average - (1 + r**2 + 2 * r * np.cos(phi))) < 1e-12

# Best extinction ratio from the scanned device, both ports, common loss
for ratio in (0.5, 0.8, r, 0.95, 1.2):
    for port in (0, 1):
        assert abs(scanned_er_db(ratio, port) - er_db(ratio)) < 1e-7
assert abs(scanned_er_db(r, common=0.6) - er_db(r)) < 1e-7

# Absolute transmissions at peak and null
peak_t, null_t = ((1 + r) / 2)**2, ((1 - r) / 2)**2
scan = device(1.0, r * np.exp(1j * phases))[1]
assert abs(scan.max() - peak_t) < 1e-12
assert abs(scan.min() - null_t) < 1e-12

# Ratio needed for a target extinction ratio
target_db = 30.0
x_target = 10**(target_db / 20)
r_needed = (x_target - 1) / (x_target + 1)
r_root = brentq(lambda q: scanned_er_db(q) - target_db, 0.5, 0.99)
assert abs(r_needed - r_root) < 1e-8

# Unequal output coupler: effective ratio at each port
cross = 0.52
tangent = np.sqrt(cross / (1 - cross))
r_port = (r * tangent, r / tangent)
for port in (0, 1):
    assert abs(scanned_er_db(r, port, cross) - er_db(r_port[port])) < 1e-7

# Silicon phase shifter, rough typical values. The light is taken as uniform
# over the core with none outside, and the depletion edges as sharp. The mode
# shape and the carrier data can each move the pi voltage by a volt or more.
wavelength_nm, length_mm, core_nm = 1550.0, 5.0, 450.0
doping = 3e17                       # cm^-3, same on both sides
temperature = 300.0                 # K
intrinsic = 1e10                    # cm^-3
breakdown_field = 0.6               # MV/cm
thermo_optic = 1.8e-4               # 1/K
wavelength, length, core = wavelength_nm*1e-7, length_mm*0.1, core_nm*1e-7
eps = 11.7 * const.epsilon_0 / 100  # F/cm
q = const.e
index_holes = 8.5e-18 * doping**0.8
index_electrons = 8.8e-22 * doping
loss_holes, loss_electrons = 6.0e-18 * doping, 8.5e-18 * doping  # 1/cm

built_in = 2 * const.k * temperature / q * np.log(doping / intrinsic)


def depletion_width(reverse_v):
    return np.sqrt(4 * eps * (built_in + reverse_v) / (q * doping))


index_pi = wavelength / (2 * length)
swept_fraction = index_pi / (index_holes + index_electrons)
width_0 = depletion_width(0.0)
width_pi = width_0 + 2 * swept_fraction * core
v_pi = q * doping * width_pi**2 / (4 * eps) - built_in
peak_field = 2 * (built_in + v_pi) / width_pi          # V/cm
alpha_change = swept_fraction * (loss_holes + loss_electrons)
g = np.exp(alpha_change * length / 2)

# Junction, index and absorption checked by sums over a spatial grid
cells = 450000
dx = core / cells
x = (np.arange(cells) + 0.5) * dx - core / 2


def mode_average(width):
    holes, electrons = x < -width / 2, x > width / 2
    index = -np.mean(index_holes * holes + index_electrons * electrons)
    loss = np.mean(loss_holes * holes + loss_electrons * electrons)
    return index, loss


charge = q * doping * np.where(np.abs(x) < width_pi / 2, np.sign(x), 0.0)
field = np.abs(np.cumsum(charge) * dx / eps)
assert abs(field.sum() * dx / (built_in + v_pi) - 1) < 1e-3
assert abs(field.max() / peak_field - 1) < 1e-3
n_0, a_0 = mode_average(width_0)
n_1, a_1 = mode_average(width_pi)
grid_phase = 2 * np.pi * (n_1 - n_0) * length / wavelength
grid_gain = np.exp((a_0 - a_1) * length / 2)
assert abs(grid_phase / np.pi - 1) < 1e-3
assert abs(grid_gain / g - 1) < 1e-3
assert width_pi < core and peak_field / 1e6 < breakdown_field

# Drive-dependent loss: driven arm is stronger by g at the null
er_null_weak = 20 * np.log10((1 + r / g) / (1 - r))
er_peak_weak = 20 * np.log10((1 + r) / abs(1 - r * g))
er_peak_strong = 20 * np.log10((1 + r) / abs(g - r))
turn = grid_gain * np.exp(1j * grid_phase)


def two_state_db(on_arms, off_arms):
    return db(device(*on_arms)[1] / device(*off_arms)[1])


# Grid rounding of the phase and of g is magnified near a deep null
assert abs(two_state_db((1, r / grid_gain),
                        (1, r / grid_gain * turn)) - er_null_weak) < 0.02
assert abs(two_state_db((1, r), (1, r * turn)) - er_peak_weak) < 0.05
assert abs(two_state_db((1, r), (turn, r)) - er_peak_strong) < 0.02

# Partial drive, null held by a static bias, ratio kept at r
drive_v = 2.0
swing = np.pi * (depletion_width(drive_v) - width_0) / (width_pi - width_0)
partial_peak = 1 + r**2 - 2 * r * np.cos(swing)
er_partial = db(partial_peak / (1 - r)**2)
n_2, _ = mode_average(depletion_width(drive_v))
swing_grid = 2 * np.pi * (n_2 - n_0) * length / wavelength
assert abs(two_state_db((1, r * np.exp(1j * (np.pi - swing_grid))),
                        (1, -r)) - er_partial) < 0.01
peak_drop = db((1 + r)**2 / partial_peak)

# Temperature difference between the arms: phase error at the null only.
# A steady difference also shifts the peak, which lowers the ratio slightly more.
thermal = []
for delta_t in (0.01, 0.1):
    delta = 2 * np.pi * thermo_optic * delta_t * length / wavelength
    er_thermal = er_missed_null_db(r, delta)
    direct = two_state_db((1, r), (1, r * np.exp(1j * (np.pi + delta))))
    assert abs(direct - er_thermal) < 1e-8
    thermal.append((delta_t, delta, er_thermal))

print(f"Arm field amplitude ratio r: {r:.2f}")
print(f"Arm power ratio r^2: {r**2:.2f}")
print(f"Arm loss difference: {-db(r**2):.3f} dB")
print(f"Field ratio (1+r)/(1-r): {(1 + r) / (1 - r):.2f}")
print(f"Extinction ratio, linear: {((1 + r) / (1 - r))**2:.1f}")
print(f"Best extinction ratio, formula: {er_db(r):.2f} dB")
print(f"Best extinction ratio, device scan: {scanned_er_db(r):.2f} dB")
print(f"Peak transmission: {peak_t:.4f} = {db(peak_t):.2f} dB")
print(f"Null transmission: {null_t:.4f} = {db(null_t):.2f} dB")
print(f"If 0.9 were a power ratio: r = {np.sqrt(r):.4f}")
print(f"  ER in that case: {er_db(np.sqrt(r)):.2f} dB")
print(f"Wrong 10 log10 of field ratio: {db((1 + r) / (1 - r)):.2f} dB")
for ratio in (0.8, 0.95):
    print(f"ER for r = {ratio:.2f}: {er_db(ratio):.2f} dB")
print(f"r needed for {target_db:.0f} dB: {r_needed:.4f}")
print(f"Output coupler cross power: {cross:.2f}")
for port in (0, 1):
    name = ("bar", "cross")[port]
    print(f"  {name} port: r = {r_port[port]:.4f}, "
          f"ER = {er_db(r_port[port]):.2f} dB")
print("Silicon phase shifter, rough typical inputs:")
print(f"  wavelength: {wavelength_nm:.0f} nm")
print(f"  arm length: {length_mm:.1f} mm")
print(f"  core width: {core_nm:.0f} nm")
print(f"  doping on each side: {doping:.1e} cm^-3")
print(f"  temperature: {temperature:.0f} K")
print(f"  hole index change: {index_holes:.2e}")
print(f"  electron index change: {index_electrons:.2e}")
print(f"  hole absorption: {loss_holes:.2f} cm^-1")
print(f"  electron absorption: {loss_electrons:.2f} cm^-1")
print(f"  thermo-optic coefficient: {thermo_optic:.1e} K^-1")
print(f"  breakdown field, cautious value: {breakdown_field:.1f} MV/cm")
print(f"Built-in voltage: {built_in:.3f} V")
print(f"Mode index change for pi: {index_pi:.2e}")
print(f"Core fraction swept on each side: {swept_fraction:.4f}")
print(f"Depletion width at 0 V: {width_0 * 1e7:.1f} nm")
print(f"Depletion width at pi voltage: {width_pi * 1e7:.1f} nm")
print(f"Pi voltage, one arm driven: {v_pi:.2f} V")
print(f"Pi voltage times length: {v_pi * length:.2f} V cm")
print(f"Peak junction field: {peak_field / 1e6:.3f} MV/cm")
print(f"Absorption change for pi: {alpha_change:.3f} cm^-1")
print(f"Driven-arm loss change: {db(g**2):.2f} dB")
print(f"Driven-arm field factor g: {g:.4f}")
print(f"ER, 0.9 at null, weak arm driven: {er_null_weak:.2f} dB")
print(f"ER, 0.9 at peak, weak arm driven: {er_peak_weak:.2f} dB")
print(f"ER, 0.9 at peak, strong arm driven: {er_peak_strong:.2f} dB")
print(f"Phase swing at {drive_v:.1f} V: {swing / np.pi:.3f} pi rad")
print(f"  ER at this drive, fixed r: {er_partial:.2f} dB")
print(f"  peak power lost: {peak_drop:.2f} dB")
for delta_t, delta, er_thermal in thermal:
    print(f"Arm temperature difference {delta_t:.2f} K: "
          f"{delta:.4f} rad, ER = {er_thermal:.2f} dB")
print("no test failed")
```

It prints:

```
Arm field amplitude ratio r: 0.90
Arm power ratio r^2: 0.81
Arm loss difference: 0.915 dB
Field ratio (1+r)/(1-r): 19.00
Extinction ratio, linear: 361.0
Best extinction ratio, formula: 25.58 dB
Best extinction ratio, device scan: 25.58 dB
Peak transmission: 0.9025 = -0.45 dB
Null transmission: 0.0025 = -26.02 dB
If 0.9 were a power ratio: r = 0.9487
  ER in that case: 31.59 dB
Wrong 10 log10 of field ratio: 12.79 dB
ER for r = 0.80: 19.08 dB
ER for r = 0.95: 31.82 dB
r needed for 30 dB: 0.9387
Output coupler cross power: 0.52
  bar port: r = 0.9367, ER = 29.72 dB
  cross port: r = 0.8647, ER = 22.79 dB
Silicon phase shifter, rough typical inputs:
  wavelength: 1550 nm
  arm length: 5.0 mm
  core width: 450 nm
  doping on each side: 3.0e+17 cm^-3
  temperature: 300 K
  hole index change: 8.15e-04
  electron index change: 2.64e-04
  hole absorption: 1.80 cm^-1
  electron absorption: 2.55 cm^-1
  thermo-optic coefficient: 1.8e-04 K^-1
  breakdown field, cautious value: 0.6 MV/cm
Built-in voltage: 0.890 V
Mode index change for pi: 1.55e-04
Core fraction swept on each side: 0.1437
Depletion width at 0 V: 87.6 nm
Depletion width at pi voltage: 216.9 nm
Pi voltage, one arm driven: 4.57 V
Pi voltage times length: 2.28 V cm
Peak junction field: 0.503 MV/cm
Absorption change for pi: 0.625 cm^-1
Driven-arm loss change: 1.36 dB
Driven-arm field factor g: 1.1691
ER, 0.9 at null, weak arm driven: 24.96 dB
ER, 0.9 at peak, weak arm driven: 31.22 dB
ER, 0.9 at peak, strong arm driven: 16.98 dB
Phase swing at 2.0 V: 0.543 pi rad
  ER at this drive, fixed r: 23.13 dB
  peak power lost: 2.45 dB
Arm temperature difference 0.01 K: 0.0365 rad, ER = 25.08 dB
Arm temperature difference 0.10 K: 0.3648 rad, ER = 14.49 dB
no test failed
```
